# The Cox-Strack arctangent and its disc and column limits: test program

```python
"""Cox-Strack spreading resistance of a circular dot on a back-contacted wafer.

Result under test: R_CS = rho/(2 pi a) * arctan(2 t/a) agrees to leading order
with the true spreading resistance R in both limits,
    t/a -> infinity : R -> rho/(4 a)          (disc on a half-space)
    t/a -> 0        : R -> rho t/(pi a^2)     (column below the dot)
a = dot radius, t = wafer thickness, rho = resistivity, tau = t/a.
Scaled resistances are R a/rho; scaled contact resistivity is rho_c/(rho a).
The true R comes from an integral equation and, separately, from finite volumes.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.special import roots_legendre, j1
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy import constants as const

pi, ln2 = np.pi, np.log(2.0)
K_NODES, K_WEIGHTS = roots_legendre(1400)
X_RULES = {n: roots_legendre(n) for n in (120, 240)}


def cox_strack(tau):
    return np.arctan(2 * tau) / (2 * pi)


def true_spreading(tau, n=240):
    """Scaled R of an equipotential dot, and integral of J_back^2 dA / I^2 (a=1)."""
    x, wx = X_RULES[n]
    x, wx = (x + 1) / 2, wx / 2
    k_max = 16 / tau
    k, wk = k_max * (K_NODES + 1) / 2, k_max * K_WEIGHTS / 2
    cosine = np.cos(np.outer(x, k))
    kernel = (cosine * (wk * 2 / (np.exp(2 * k * tau) + 1))) @ cosine.T
    f = np.linalg.solve(np.eye(n) - (2 / pi) * kernel * wx, np.full(n, 2 / pi))
    current = 2 * pi * np.sum(wx * f)
    amplitude = (wx * f) @ cosine
    back = 2 * pi * np.sum(wk * k * (amplitude / np.cosh(k * tau))**2) / current**2
    return 1 / current, back


def uniform_flux_spreading(tau):
    """Scaled R (mean dot potential over current) for uniform current density."""
    k, wk = 200 * (K_NODES + 1), 200 * K_WEIGHTS
    return 2 / pi * np.sum(wk * j1(k)**2 * np.tanh(k * tau) / k**2)


def finite_volume(tau, n, front=0.0, back=0.0):
    """Scaled total R from current balance on a mesh graded towards the dot edge."""
    s, s2 = np.linspace(0, 1, n + 1), np.linspace(0, 1, 2 * n + 1)
    r_face = np.r_[1 - (1 - s)**2, 1 + (3 * tau + 1) * s2[1:]**2]
    z_face = tau * s2**2
    r_mid, z_mid = (r_face[1:] + r_face[:-1]) / 2, (z_face[1:] + z_face[:-1]) / 2
    area = pi * np.diff(r_face**2)
    g_r = 2 * pi * r_face[1:-1, None] * np.diff(z_face) / np.diff(r_mid)[:, None]
    g_z = area[:, None] / np.diff(z_mid)[None, :]
    g_top = np.where(r_mid < 1, area / (z_mid[0] + front), 0.0)
    g_bottom = area / (tau - z_mid[-1] + back)
    nr, nz = len(r_mid), len(z_mid)
    diagonal = np.zeros((nr, nz))
    diagonal[:-1] += g_r
    diagonal[1:] += g_r
    diagonal[:, :-1] += g_z
    diagonal[:, 1:] += g_z
    diagonal[:, 0] += g_top
    diagonal[:, -1] += g_bottom
    off_z = np.zeros((nr, nz))
    off_z[:, :-1] = -g_z
    off_z, off_r = off_z.ravel()[:-1], -g_r.ravel()
    matrix = sp.diags([diagonal.ravel(), off_z, off_z, off_r, off_r],
                      [0, 1, -1, nz, -nz], format="csc")
    source = np.zeros((nr, nz))
    source[:, 0] = g_top
    potential = spsolve(matrix, source.ravel(), permc_spec="MMD_AT_PLUS_A")
    potential = potential.reshape(nr, nz)
    return 1 / np.sum(g_top * (1 - potential[:, 0]))


def extrapolated(tau, front=0.0, back=0.0):
    """Second-order mesh extrapolation and its shift from the finer mesh."""
    coarse = finite_volume(tau, 30, front, back)
    fine = finite_volume(tau, 60, front, back)
    return (4 * fine - coarse) / 3, (fine - coarse) / 3


# --- Spheroidal solution for the half-space (a = 1, rho I = 2 pi) ---
def drop(r, z):
    u = r * r + z * z - 1
    return np.arctan(np.sqrt((u + np.sqrt(u * u + 4 * z * z)) / 2))


def laplacian(func, r, z, h=1e-3):
    return ((func(r + h, z) + func(r - h, z) + func(r, z + h) + func(r, z - h)
             - 4 * func(r, z)) / h**2 + (func(r + h, z) - func(r - h, z)) / (2 * h * r))


def heat_function(r, z):
    phi = pi / 2 - drop(r, z)
    return pi / 2 * phi - phi**2 / 2


for r0, z0 in [(0.5, 0.6), (1.3, 0.7), (2.0, 1.5)]:
    assert abs(laplacian(drop, r0, z0)) < 2e-5
    h = 1e-4
    grad2 = (((drop(r0 + h, z0) - drop(r0 - h, z0)) / (2 * h))**2
             + ((drop(r0, z0 + h) - drop(r0, z0 - h)) / (2 * h))**2)
    assert abs(laplacian(heat_function, r0, z0) + grad2) < 5e-5


def hemisphere_flux(theta, radius=3.0, h=1e-4):
    up, down = radius + h, radius - h
    slope = (drop(up * np.sin(theta), up * np.cos(theta))
             - drop(down * np.sin(theta), down * np.cos(theta))) / (2 * h)
    return 2 * pi * radius**2 * np.sin(theta) * slope


assert abs(quad(hemisphere_flux, 0, pi / 2)[0] / (2 * pi) - 1) < 1e-5
for r0 in (0.0, 0.6, 0.9):     # current density on the dot: I/(2 pi a sqrt(a^2-r^2))
    assert abs(drop(r0, 1e-4) / 1e-4 * np.sqrt(1 - r0**2) - 1) < 1e-3

# --- Integral equation against finite volumes ---
for tau0 in (0.5, 3.0):
    assert abs(extrapolated(tau0)[0] / true_spreading(tau0)[0] - 1) < 2e-3

# --- Bounds, and sign of the Cox-Strack error, over the whole range ---
for tau0 in np.logspace(np.log10(0.02), np.log10(50), 35):
    true = true_spreading(tau0)[0]
    assert np.arctan(tau0) / (2 * pi) < true < min(0.25, tau0 / pi)
    assert true > tau0 / pi / (1 + 4 * tau0 / 3 + tau0**2 / 2)
    assert cox_strack(tau0) > true


def excess(tau):
    return cox_strack(tau) / true_spreading(tau)[0] - 1


# --- Both limits, with the approach to them ---
thin_excess, thick_excess = excess(0.02), excess(50.0)
assert thin_excess < 0.02 and thick_excess < 0.003
assert excess(0.04) > 1.8 * thin_excess and excess(25.0) > 1.8 * thick_excess
confocal_ratio = np.arctan(0.02) / (2 * pi) / true_spreading(0.02)[0]
assert abs(confocal_ratio - 0.5) < 0.02      # arctan(t/a) misses the thin limit
thick_coefficient = (0.25 - true_spreading(20.0)[0]) * 20
assert abs(thick_coefficient / (ln2 / (2 * pi)) - 1) < 5e-3


def thin_slope(tau):
    return (tau / pi / true_spreading(tau)[0] - 1) / tau


thin_coefficient = 2 * thin_slope(0.02) - thin_slope(0.04)
assert abs(thin_coefficient - 4 * ln2 / pi) < 0.01
worst = minimize_scalar(lambda q: -excess(np.exp(q)), bounds=(-3, 3), method="bounded")
worst_tau, worst_excess = np.exp(worst.x), -worst.fun

# --- Worked example: rough values for heavily doped n-type silicon ---
rho, thickness, rho_c = 0.01, 300e-4, 1e-5        # ohm cm, cm, ohm cm^2
radius, current = 100e-4, 0.1                     # cm, A
tau, unit = thickness / radius, rho / radius
front = rho_c / (rho * radius)
area = pi * radius**2
true_scaled, back_factor = true_spreading(tau)
node_shift = abs(true_spreading(tau, 120)[0] - true_scaled) * unit
assert node_shift < 1e-6 * unit
total_scaled, mesh_shift = extrapolated(tau, front=front)
uniform_scaled = uniform_flux_spreading(tau)
assert abs(uniform_flux_spreading(1e4) - 8 / (3 * pi**2)) < 1e-4
uniform_fv = extrapolated(tau, front=100.0)[0] - 100.0 / pi
assert abs(uniform_fv / uniform_scaled - 1) < 3e-3
assert true_scaled + front / pi < total_scaled < uniform_scaled + front / pi
back_test = (extrapolated(tau, back=0.01)[0] - extrapolated(tau)[0]) / 0.01
assert abs(back_test / back_factor - 1) < 0.02
assert back_factor < ln2 / (2 * pi * tau**2)

R_cs, R_true = cox_strack(tau) * unit, true_scaled * unit
R_total, R_uniform = total_scaled * unit, uniform_scaled * unit
extracted_cs = (R_total - R_cs) * area
extracted_true = (R_total - R_true) * area

# --- Size of what the model leaves out ---
kappa, temperature, exponent = 1.3, 300.0, 2.4    # W/(cm K), K, upper mobility power
R_back = rho_c * back_factor / radius**2
heat_bulk = (current * R_true)**2 / (2 * rho * kappa)
heat_contact = current**2 * rho_c / area * R_uniform / (rho * kappa)
drift = exponent / temperature * R_true
contact_voltage = current * rho_c / area
thermal_voltage = const.k * temperature / const.e
inset = 10e-7                                     # cm, distance inside the dot edge
edge_field = rho * current / (2 * pi * radius * np.sqrt(radius**2 - (radius - inset)**2))
wafer_edge = 0.5                                  # cm from dot to wafer edge
edge_decay = np.exp(-pi * wafer_edge / (2 * thickness))

print("Cox-Strack/true - 1 at t/a = 0.02: %.3f %%" % (100 * thin_excess))
print("Cox-Strack/true - 1 at t/a = 50: %.3f %%" % (100 * thick_excess))
print("largest excess of Cox-Strack: %.2f %% at t/a = %.3f" % (100 * worst_excess, worst_tau))
print("arctan(t/a) form/true at t/a = 0.02: %.4f" % confocal_ratio)
print("thick coefficient, computed: %.5f ; ln2/(2 pi): %.5f" % (thick_coefficient, ln2 / (2 * pi)))
print("same coefficient in Cox-Strack, 1/(4 pi): %.5f" % (1 / (4 * pi)))
print("thin coefficient, computed: %.4f ; 4 ln2/pi: %.4f" % (thin_coefficient, 4 * ln2 / pi))
print("resistivity: %.3f ohm cm ; thickness: %.0f um" % (rho, thickness * 1e4))
print("contact resistivity put in: %.2e ohm cm2" % rho_c)
print("a (um) | t/a | R_CS | R_true | disc | column (mohm) | excess (%)")
for a_um in (10, 30, 100, 300, 1000, 3000, 10000):
    a_cm = a_um * 1e-4
    ratio, scale = thickness / a_cm, 1e3 * rho / a_cm
    print("%5d | %.3f | %.5g | %.5g | %.5g | %.5g | %.2f" % (
        a_um, ratio, cox_strack(ratio) * scale, true_spreading(ratio)[0] * scale,
        scale / 4, ratio / pi * scale, 100 * excess(ratio)))
print("Example dot radius: %.0f um ; t/a: %.2f" % (radius * 1e4, tau))
print("rho/(2 pi a): %.3f mohm ; arctan(2t/a): %.5f" % (1e3 * unit / (2 * pi), np.arctan(2 * tau)))
print("R_CS: %.2f mohm ; R_true: %.2f mohm" % (1e3 * R_cs, 1e3 * R_true))
print("R_CS - R_true: %.2f mohm" % (1e3 * (R_cs - R_true)))
print("R_true shift, 120 to 240 nodes: %.1e mohm" % (1e3 * node_shift))
print("R_uniform (uniform current density): %.2f mohm" % (1e3 * R_uniform))
print("rho_c/(pi a^2): %.2f mohm ; rho_c/(rho a): %.3f" % (1e3 * rho_c / area, front))
print("simulated total resistance: %.2f mohm" % (1e3 * R_total))
print("its mesh extrapolation shift: %.3f mohm" % (1e3 * mesh_shift))
print("rho_c extracted with R_CS: %.2e ohm cm2" % extracted_cs)
print("rho_c extracted with R_true: %.2e ohm cm2" % extracted_true)
print("Neglected effects, current: %.0f mA" % (1e3 * current))
print("back contact, same rho_c: %.3f mohm" % (1e3 * R_back))
print("thermal conductivity (rough): %.1f W/(cm K)" % kappa)
print("peak Joule heating in wafer, equipotential dot: %.1f mK" % (1e3 * heat_bulk))
print("Joule heating by contact (no Peltier heat), estimate: %.1f mK" % (1e3 * heat_contact))
print("ambient drift of R_true, resistivity power %.1f at %.0f K: %.2f mohm/K" % (exponent, temperature, 1e3 * drift))
print("mean contact voltage: %.2f mV ; kT/e: %.2f mV" % (1e3 * contact_voltage, 1e3 * thermal_voltage))
print("field %.0f nm inside edge of equipotential dot on half-space: %.0f V/cm" % (inset * 1e7, edge_field))
print("decay factor over %.0f mm to wafer edge: %.1e" % (wafer_edge * 10, edge_decay))
print("OK")
```

Printed output:

```
Cox-Strack/true - 1 at t/a = 0.02: 1.719 %
Cox-Strack/true - 1 at t/a = 50: 0.248 %
largest excess of Cox-Strack: 16.60 % at t/a = 0.456
arctan(t/a) form/true at t/a = 0.02: 0.5088
thick coefficient, computed: 0.11026 ; ln2/(2 pi): 0.11032
same coefficient in Cox-Strack, 1/(4 pi): 0.07958
thin coefficient, computed: 0.8826 ; 4 ln2/pi: 0.8825
resistivity: 0.010 ohm cm ; thickness: 300 um
contact resistivity put in: 1.00e-05 ohm cm2
a (um) | t/a | R_CS | R_true | disc | column (mohm) | excess (%)
   10 | 30.000 | 2473.5 | 2463.2 | 2500 | 95493 | 0.42
   30 | 10.000 | 806.83 | 796.64 | 833.33 | 10610 | 1.28
  100 | 3.000 | 223.72 | 214.07 | 250 | 954.93 | 4.50
  300 | 1.000 | 58.736 | 52.221 | 83.333 | 106.1 | 12.48
 1000 | 0.300 | 8.601 | 7.4553 | 25 | 9.5493 | 15.37
 3000 | 0.100 | 1.0472 | 0.97329 | 8.3333 | 1.061 | 7.59
10000 | 0.030 | 0.095379 | 0.093014 | 2.5 | 0.095493 | 2.54
Example dot radius: 100 um ; t/a: 3.00
rho/(2 pi a): 159.155 mohm ; arctan(2t/a): 1.40565
R_CS: 223.72 mohm ; R_true: 214.07 mohm
R_CS - R_true: 9.64 mohm
R_true shift, 120 to 240 nodes: 2.8e-14 mohm
R_uniform (uniform current density): 234.06 mohm
rho_c/(pi a^2): 31.83 mohm ; rho_c/(rho a): 0.100
simulated total resistance: 255.14 mohm
its mesh extrapolation shift: -0.066 mohm
rho_c extracted with R_CS: 9.87e-06 ohm cm2
rho_c extracted with R_true: 1.29e-05 ohm cm2
Neglected effects, current: 100 mA
back contact, same rho_c: 1.144 mohm
thermal conductivity (rough): 1.3 W/(cm K)
peak Joule heating in wafer, equipotential dot: 17.6 mK
Joule heating by contact (no Peltier heat), estimate: 5.7 mK
ambient drift of R_true, resistivity power 2.4 at 300 K: 1.71 mohm/K
mean contact voltage: 3.18 mV ; kT/e: 25.85 mV
field 10 nm inside edge of equipotential dot on half-space: 113 V/cm
decay factor over 5 mm to wafer edge: 4.3e-12
OK
```
